Why equivalent Hubbard decouplings give different mean-field and RPA instabilities

**Question**

I want the magnetic instability of the half-filled Hubbard model. The repulsion U n↑n↓ can be written through the squared density, through the squared z component of the spin, or through the squared spin vector. I checked that these are the same operator. Yet when I decouple each form with a Hubbard–Stratonovich field and take the saddle point, or sum the bubble diagrams, I get a different critical U each time. How can identical Hamiltonians have different instabilities? Have I made an algebraic error, and if not, which answer should I trust?

**Answer**

There need not be an algebraic error. The operators are identical, but the approximation is not applied to the operator alone. A saddle point keeps one particular contraction of whichever squares you wrote down, and discards another contraction of the same order in U. Changing the squares changes what is discarded.

**The identities**

On one site let n = n↑ + n↓, D = n↑n↓, and s = c†σc with Pauli matrices and no factor 1/2, so that m = s_z = n↑ − n↓. Since n_σ² = n_σ,

n² = n + 2D,  m² = n − 2D.

For the x component, s_x = c†↑c↓ + c†↓c↑. The squares of the two terms vanish, and the cross terms give

s_x² = n↑(1 − n↓) + n↓(1 − n↑) = n − 2D.

The y component gives the same, because its factors −i and i multiply to 1. Hence s·s = 3(n − 2D), and

U D = (U/2)(n² − n)  (charge)
U D = (U/2)(n − m²)  (Ising)
U D = (U/2)n − (U/6)s·s  (Heisenberg)
U D = (U/4)(n² − m²)  (mixed).

More generally, insert the identities into A n² − B s·s + C n. The result is (2A + 6B)D + (A − 3B + C)n, which equals U D if

A + 3B = U/2,  C = 3B − A.

This is a continuous family of isotropic forms. With m² in place of s·s, the conditions are A + B = U/2 and C = B − A.

**The field integral is not the culprit**

For one time slice Δτ and a = BΔτ, completing the square gives

exp(a m²) = ∫ dx/√(2π) exp[−x²/2 + √(2a) x m].

Repulsive n² needs an imaginary coupling, i√(2a) x n with a = AΔτ. Both formulas are exact for a slice.

The vector form is subtler, because the spin components do not commute. On a singly occupied site s·s = 3, so the target is exp(3a) = 1 + 3a + 9a²/2 + …. The average over three Gaussian fields is ⟨cosh(√(2a) r)⟩. With ⟨r²⟩ = 3 and ⟨r⁴⟩ = 15, this is 1 + 3a + 5a²/2 + …. The slice error is therefore 2a² to leading order. The number of slices grows as 1/Δτ, so the accumulated error vanishes as Δτ → 0. Complete integration in that limit gives the same physics for every form.

**What the saddle point does**

Take a bipartite lattice of equivalent sites, with real hopping between its sublattices, at half filling. Add −h m on one sublattice and +h m on the other. The transformation c_iσ → ±c†_i,−σ, with opposite signs on the sublattices, leaves the hopping and this field unchanged but maps n to 2 − n. Thus ⟨n⟩ = 1 on every site, and the term C n only shifts the chemical potential.

Let χ0 be the noninteracting staggered response per site: a small field h produces a moment of size χ0h, the same on every site because the sites are equivalent. In terms of the internal field φ = √(2a) x/Δτ, the Gaussian weight costs an energy φ²/(4B) per site. The electrons see h + φ, so to second order the field-dependent (free) energy per site is

F(φ) = φ²/(4B) − χ0(h + φ)²/2.

Setting dF/dφ = 0 gives φ = 2BM, where M = χ0(h + φ) is the staggered moment. Therefore

M = χ0(h + 2BM),  χ = M/h = χ0/(1 − 2Bχ0).

Expanding the fraction gives the bubble series χ0 + χ0(2B)χ0 + …. At h = 0 the coefficient of φ² is (1 − 2Bχ0)/(4B), so the paramagnetic saddle becomes unstable at 2Bχ0 = 1. The vector form has three such fields, uncoupled at quadratic order because the noninteracting system is isotropic. The thresholds are

Ising, 2B = U: Uχ0 = 1
mixed, 2B = U/2: Uχ0 = 2
Heisenberg, 2B = U/3: Uχ0 = 3
charge, B = 0: no magnetic instability.

In the density channel the internal potential opposes the perturbation, and the same reasoning gives

χ_c = χ0/(1 + 2Aχ0).

The noninteracting density response is also χ0, because each spin species responds independently.

**What was discarded**

Replacing ⟨O²⟩ by ⟨O⟩² is the Hartree contraction. In a Slater determinant, or a thermal state of independent electrons, Wick's theorem supplies a second one. Define ρ_ba = ⟨c†_a c_b⟩ on the site and O = Σ O_ab c†_a c_b. Then

⟨O²⟩ = ⟨O⟩² + tr[O(1 − ρ)Oρ]
  = ⟨O⟩² + tr(O²ρ) − tr(OρOρ).

Write ρ = (N + S·σ)/2, with N = ⟨n⟩ and S = ⟨s⟩. For the isotropic family, the terms tr(O²ρ) sum to (A − 3B)N and cancel C N. For the remaining traces,

tr(ρ²) = (N² + S²)/2.

Since Σ_a σ_aσ_bσ_a = −σ_b, we have Σ_a σ_aρσ_a = (3N − S·σ)/2, and so

Σ_a tr(σ_aρσ_aρ) = (3N² − S²)/2.

Collecting everything,

U⟨D⟩ = A N² − B S² − A(N² + S²)/2 + B(3N² − S²)/2
  = [(A + 3B)/2](N² − S²)
  = (U/4)(N² − S²).

A and B have dropped out except through the combination fixed by the operator identity. For the forms with m², the exchange trace is tr(σ_zρσ_zρ) = (N² + M² − S_x² − S_y²)/2, with M = S_z here. The same collection gives (A + B)/2 = U/4 as the coefficient of N² − S².

So Hartree–Fock with all contractions is unambiguous. Differentiating this energy gives an internal field (U/2)S and a density potential (U/2)N. RPA with both direct and exchange vertices then has

χ = χ0/(1 − Uχ0/2),  χ_c = χ0/(1 + Uχ0/2).

Its magnetic threshold is Uχ0 = 2. If you define the bubble per spin species, χ_σ = χ0/2, this is the familiar Stoner condition Uχ_σ = 1.

**A check that does not presuppose Hartree–Fock**

First-order perturbation theory in U is a fair judge. The energy shift is U⟨D⟩ in the noninteracting state with the field switched on. There N = 1 and |S| = χ0h, so the shift per site is

ΔE = (U/4)(1 − χ0²h²).

Comparing with −χh²/2 gives

χ = χ0 + (U/2)χ0² + O(U²).

For a staggered potential the densities are 1 ± χ0h and S = 0. The average of N² is 1 + χ0²h², which reverses the sign:

χ_c = χ0 − (U/2)χ0² + O(U²).

Bubble RPA has the spin coefficient 2B. Ising doubles the correct term, Heisenberg supplies two thirds of it, and charge misses it. The charge coefficient is −2A: the charge form doubles the correct term, while Ising and Heisenberg miss it. Among these four forms, only the mixed one gets both right. The discarded exchange is first order in U, just like the retained Hartree term, so weak coupling does not justify dropping it.

The mixed form has its own limitation. With a fixed z axis it contains no field coupled to s_x, so its bubble approximation leaves the transverse response at χ0, although the Hamiltonian is spin isotropic. An isotropic vector form with the correct spin coefficient B = U/4 requires A = −U/4, which gives the wrong sign in the charge channel. One remedy at mean-field level uses (e·s)² = n − 2D for any unit vector e:

U D = (U/4)[n² − (e·s)²].

Choosing e along the local ⟨s⟩ reproduces the Hartree–Fock energy.

**A dimer that can be solved exactly**

Take two sites, two electrons and hopping t. Without U, a staggered field gives the lower orbital energy −√(t² + h²). Two electrons on two sites give −√(t² + h²) per site, hence χ0 = 1/t. The Hartree-only thresholds are therefore U = t, 2t and 3t for Ising, mixed and Heisenberg.

For the exact response, the covalent and ionic singlets have energies 0 and U and are coupled by −2t. With R = √(U² + 16t²), the ground energy is E = (U − R)/2. The ionic weight is dE/dU = (1 − U/R)/2, so the covalent weight is w = (1 + U/R)/2. The operator m₁ − m₂ takes the covalent singlet to twice the S_z = 0 triplet, at energy 0, and annihilates the ionic state. Second-order perturbation theory gives −4wh²/|E| for the dimer, which must equal −χh² for two sites. Thus

χ = 4w/|E| = 4(R + U)/[R(R − U)] = (R + U)²/(4t²R),

where the last step uses R² − U² = 16t². This is finite for every finite U: the RPA divergences are artifacts here. At U = 4t the exact value is 4.12/t.

At U = 0.2t, the exact χt is 1.104. The mixed form gives 1/(1 − 0.1) = 1.111, Heisenberg 1.071, Ising 1.250 and charge 1.000. At U = 0.8t the exact value is 1.459, and Heisenberg, with 1.364, is closer than mixed, with 1.667. This does not vindicate the Heisenberg decoupling. Its first-order term is too small by 0.133, while its higher-order terms are too large by 0.038, so the errors partly cancel. The mixed form has the correct first-order term, but its higher orders are too large by 0.208.

Beyond threshold, the self-consistent moment follows from M = φ/√(t² + φ²) with φ = 2BM:

M = √[1 − (t/2B)²].

At U = 4t this gives 0.968 for Ising, 0.866 for mixed and 0.661 for Heisenberg. The exact ground state is a singlet and has no spontaneous moment.

The energies are equally revealing. The kinetic energy is −2t√(1 − M²), and the two sites contribute 2(A − BM² + C). For the mixed form,

E = −t + 2t(1 − 0.75) = −0.50t.

This is a true expectation value of H, so it must lie above the exact −0.83t. The charge form gives −2.00t, below the exact energy, because its Hartree term assigns zero double occupancy to an uncorrelated state in which ⟨D⟩ = 1/4. A Hartree-only energy is not in general an expectation value of H and has no variational protection. Ising gives −0.25t and Heisenberg +1.92t; comparing such numbers cannot tell you which phase is favoured.

**The size of the effect on a lattice**

For nearest-neighbour hopping on the half-filled square lattice, ε_k = −2t(cos k_x + cos k_y). The staggered field couples ε_k to −ε_k, giving levels ±√(ε_k² + h²). Differentiating the grand potential twice with respect to h yields, with k_B = 1 and N_s sites,

χ0(T) = (1/N_s) Σ_k tanh(ε_k/2T)/ε_k.

At T = 0.2t this is 1.013/t. The critical U is then 0.99t for Ising, 1.98t for mixed and 2.96t for Heisenberg.

If instead U = 2t is fixed, the three forms order when χ0(T) reaches 0.5/t, 1/t and 1.5/t. The corresponding temperatures are 0.74t, 0.21t and 0.076t. A factor of three in the effective coupling has become nearly a factor of ten in temperature. None of these is a true transition temperature: continuous spin symmetry forbids magnetic long-range order at T > 0 in this two-dimensional model. The mixed value is the Hartree–Fock one, with that method's neglect of correlations.

So trust none of the bubble-only thresholds merely because its starting identity is exact. Keep the exchange contraction, and the dependence on the chosen identity disappears at the Hartree–Fock and corresponding RPA level. What remains is the error of that approximation itself, which the dimer shows can still be large. The numerical output below also lists a determinant whose spin points away from z: the Hartree-only double occupancies disagree, and one is even negative, while Hartree plus exchange gives the true value for every form.

Table of computed values

```
Vector decoupling slice error, dtau*U=0.10: 5.712e-04
Vector decoupling slice error, dtau*U=0.05: 1.408e-04
Ratio of these slice errors: 4.056
Sample determinant: <n>=0.9871, |<s>|=0.9632
Sample determinant: <s_x>,<s_y>,<s_z> = 0.6116 -0.6988 0.2556
True <n_up n_dn> = Hartree+exchange, all forms: 0.0117
Hartree-only <n_up n_dn>, charge: -0.0064
Hartree-only <n_up n_dn>, Ising: 0.4609
Hartree-only <n_up n_dn>, Heisenberg: 0.3389
Hartree-only <n_up n_dn>, mixed: 0.2272
Hartree-only <n_up n_dn>, vector B=U/4: 0.5116
Dimer chi0: 1.0000 1/t
Exact dimer spin slope dchi/dU at U=0: 0.5000 1/t^2
Exact dimer charge slope dchi/dU at U=0: -0.5000 1/t^2
Dimer threshold U, Ising: 1.0000 t
Dimer threshold U, mixed: 2.0000 t
Dimer threshold U, Heisenberg: 3.0000 t
Dimer chi at U=0.2 t, exact: 1.1037 1/t
Dimer chi at U=0.2 t, charge RPA: 1.0000 1/t
Dimer chi at U=0.2 t, Ising RPA: 1.2500 1/t
Dimer chi at U=0.2 t, Heisenberg RPA: 1.0714 1/t
Dimer chi at U=0.2 t, mixed RPA: 1.1111 1/t
Dimer chi at U=0.8 t, exact: 1.4590 1/t
Dimer chi at U=0.8 t, charge RPA: 1.0000 1/t
Dimer chi at U=0.8 t, Ising RPA: 5.0000 1/t
Dimer chi at U=0.8 t, Heisenberg RPA: 1.3636 1/t
Dimer chi at U=0.8 t, mixed RPA: 1.6667 1/t
Exact dimer chi at U=4.0 t: 4.1213 1/t
Exact dimer energy at U=4.0 t: -0.8284 t
Dimer U=4.0 t, charge: |m|=0.0000, E=-2.0000 t
Dimer U=4.0 t, Ising: |m|=0.9682, E=-0.2500 t
Dimer U=4.0 t, Heisenberg: |m|=0.6614, E=1.9167 t
Dimer U=4.0 t, mixed: |m|=0.8660, E=-0.5000 t
Square lattice chi0 at T=0.2 t/k_B: 1.0126 1/t
Square lattice critical U, Ising: 0.9876 t
Square lattice critical U, mixed: 1.9752 t
Square lattice critical U, Heisenberg: 2.9628 t
Mean-field ordering T at U=2.0 t, Ising: 0.7398 t/k_B
Mean-field ordering T at U=2.0 t, mixed: 0.2056 t/k_B
Mean-field ordering T at U=2.0 t, Heisenberg: 0.0763 t/k_B
```
